# Thinner nanowires need not grow faster

A growth time has to be set for silicon nanowires 5 µm long and 40 nm in radius. The rates known so far come from thick wires, and they fit a constant plus a term proportional to \(1/R\), where \(R\) is the wire radius. May the fit be continued to 40 nm? In the example worked out below, a fit made on very thick wires and continued to 40 nm gives about 120 nm/s and a growth time of about 40 s. The model that produced the thick-wire rates gives 33 nm/s at 40 nm, and about 150 s. Both times take the rate of a long wire as constant from the start; the slower growth of the first few hundred nanometres is left out, and in the model it adds about 15 s to the 150 s. The fit is sound where it was made. It fails because it lacks a negative term in \(1/R^2\), which is small for thick wires and large at 40 nm. In this example the same term gives the rate a maximum between the thick wires and the thin one.

## The belief and its good reason

The belief is that a thinner wire grows faster. The argument for it is geometrical. A wire grows at its top, under a liquid droplet that takes up atoms from the vapour. Atoms also land on the sidewall, diffuse along it and reach the top. The wall delivers atoms in proportion to the circumference \(2\pi R\), while the new crystal must fill the cross-section \(\pi R^2\). The wall's contribution to the growth rate therefore varies as \(2\pi R/\pi R^2=2/R\), and the whole supply has the form \(a+b/R\), with \(a\) from the droplet and \(b/R\) from the wall.

This argument counts arrivals. A wire grows by arrivals minus departures, and departures also depend on the radius, because a thin wire has more surface per atom and holds its atoms less firmly. With both effects the model rate is

\[
v(R)=\left(a+\frac bR\right)\left(1-\frac{R_c}{R}\right),\qquad R>R_c ,
\tag{1}
\]

where \(R_c\) is the radius at which growth stops. The two factors pull in opposite directions, so the outcome depends on the sizes of \(a\), \(b\) and \(R_c\). These must come from a derivation.

## What a thin wire pays in surface energy

Let \(\Delta\mu_0>0\) be the free energy gained when one silicon atom passes from the vapour into a very thick wire. Let a wire of radius \(R\) lengthen by \(dL\) while its droplet keeps its shape. The droplet surface and the liquid–solid interface are carried along with unchanged area, so the new surface is the sidewall alone, \(2\pi R\,dL\), with energy \(\gamma\) per area. The number of atoms added is \(\pi R^2dL/\Omega\), where \(\Omega\) is the volume per atom. The cost per atom is

\[
\frac{\gamma\,2\pi R\,dL}{\pi R^2\,dL/\Omega}=\frac{2\gamma\Omega}{R}.
\]

This is the Gibbs–Thomson effect for a wire that lengthens. An atom that thickens the wall costs half as much, \(\gamma\Omega/R\), which is the value usually quoted for a cylinder. The driving force that remains is

\[
\Delta\mu(R)=\Delta\mu_0-\frac{2\gamma\Omega}{R}
=\Delta\mu_0\left(1-\frac{R_c}{R}\right),\qquad
R_c=\frac{2\gamma\Omega}{\Delta\mu_0}.
\tag{2}
\]

Below \(R_c\) the driving force for lengthening is negative and the wire shortens. A faceted wire whose facets all touch an inscribed circle of radius \(R\) obeys the same law: its cross-section is half the perimeter times \(R\), so perimeter over area is again \(2/R\).

## Arrivals and departures at the droplet

Let \(J\) be the gross number of silicon atoms deposited per area and time. The vapour is taken as uniform around the wire, and \(J\) as equal on droplet and wall. Deposition is reversible: the gas also removes silicon, at a rate proportional to the activity of silicon at the surface, hence to \(e^{\mu/kT}\), where \(\mu\) is the chemical potential of silicon there. Crystallisation under the droplet is assumed fast, so the droplet has the chemical potential of the wire. Removal would equal \(J\) if the wire were in equilibrium with the vapour. Since the wire lies lower by \(\Delta\mu\),

\[
\frac{\text{removal}}{\text{arrival}}=e^{-\Delta\mu/kT}.
\tag{3}
\]

The droplet is a spherical cap that meets the wire top at contact angle \(\beta\). Its sphere has radius \(R/\sin\beta\), and the cap area is \(2\pi(R/\sin\beta)^2(1-\cos\beta)\). Divided by \(\pi R^2\), with \(\sin^2\beta=(1-\cos\beta)(1+\cos\beta)\), this gives

\[
g=\frac{2(1-\cos\beta)}{\sin^2\beta}=\frac{2}{1+\cos\beta}.
\]

A hemisphere has \(g=2\). The droplet gains \(g\pi R^2J\,(1-e^{-\Delta\mu/kT})\) atoms per time.

## Arrivals along the sidewall

Let \(n(z)\) be the number of adatoms per wall area at height \(z\), \(D\) their diffusivity and \(\tau\) their mean time before removal by the gas. The wall is assumed not to thicken, so adatoms either leave or reach the top. They are also assumed to be sparse enough not to hinder one another, so that \(D\) and \(\tau\) do not depend on \(n\). Nothing varies around the circumference, and the steady state obeys

\[
D\,n''-\frac n\tau+J=0 .
\]

Far from the top, \(n=J\tau\). Write \(n=J\tau-m\), where \(m\) is the deficit. Then \(-Dm''-J+m/\tau+J=0\), or \(m''=m/\lambda^2\) with the diffusion length \(\lambda=\sqrt{D\tau}\). If no adatoms cross the base, \(m'(0)=0\) and \(m=A\cosh(z/\lambda)\). At the top, \(z=L\), the density has some value \(n_t\), which fixes \(A=(J\tau-n_t)/\cosh(L/\lambda)\). The upward current per length of circumference is

\[
-D\,n'(L)=D\,m'(L)=\frac{D}{\lambda}(J\tau-n_t)\tanh\frac L\lambda
=\lambda J\left(1-\frac{n_t}{J\tau}\right)\tanh\frac L\lambda ,
\]

where the last step uses \(D/\lambda=\lambda/\tau\). The ratio \(n_t/(J\tau)\) compares the removal rate \(n_t/\tau\) at the top with the arrival rate \(J\). Adatoms at the top edge are taken to be in equilibrium with the wire, so the ratio is again \(e^{-\Delta\mu/kT}\) by (3). For this reason the same suppression multiplies both supplies. A thin wire lets its own wall atoms escape more easily, and the wall supply is not exempt from the Gibbs–Thomson effect.

## The growth rate

For a wire much longer than \(\lambda\) the hyperbolic tangent is 1. The number of atoms crystallised per time is \(\pi R^2v/\Omega\), hence

\[
\frac{\pi R^2v}{\Omega}=\left(g\pi R^2J+2\pi R\lambda J\right)\left(1-e^{-\Delta\mu/kT}\right).
\]

Multiplying by \(\Omega/\pi R^2\) and writing \(s=\Delta\mu_0/kT\), we get

\[
v=\Omega J\left(g+\frac{2\lambda}{R}\right)\left[1-e^{-s(1-R_c/R)}\right].
\tag{4}
\]

With \(x=s(1-R_c/R)\), the bracket is \(x-x^2/2+\dots\). Keeping the first term gives (1), with

\[
a=g\,\Omega J s,\qquad b=2\lambda\,\Omega J s .
\tag{5}
\]

The linear law is too high by a fraction of about \(x/2\) of the full rate. It therefore belongs to weak driving, \(s\ll1\).

## Where the maximum lies

Use \(u=1/R\), which runs from 0 for a thick wire to \(1/R_c\). Multiplying out (1),

\[
v=a+(b-aR_c)\,u-bR_c\,u^2 ,
\tag{6}
\]

a parabola that opens downward. Its slope, \((b-aR_c)-2bR_cu\), vanishes at

\[
u^*=\frac{b-aR_c}{2bR_c}=\frac1{2R_c}-\frac{a}{2b},\qquad
R^*=\frac{2bR_c}{b-aR_c}.
\tag{7}
\]

If \(b>aR_c\), then \(u^*\) is positive and below \(1/(2R_c)\), so the maximum is at a real radius larger than \(2R_c\). Thinner wires grow faster for \(R>R^*\) and more slowly for \(R_c<R<R^*\). If \(b\le aR_c\), the slope in \(u\) is negative for every \(u>0\), and thinner wires grow more slowly at every radius. With (5), the condition \(b>aR_c\) reads \(2\lambda>gR_c\). For a hemispherical droplet it is simply \(\lambda>R_c\): the wall must collect over a length greater than the critical radius.

The height of the maximum follows by inserting \(u^*\) into (6):

\[
v^*=a+\frac{(b-aR_c)^2}{4bR_c}
=\frac{4abR_c+b^2-2abR_c+a^2R_c^2}{4bR_c}
=\frac{(b+aR_c)^2}{4bR_c}.
\tag{8}
\]

Completing the square gives \(v=v^*-bR_c(u-u^*)^2\). Two wires therefore grow equally fast when their \(u\) values lie symmetrically about \(u^*\), that is, when \(1/R_1+1/R_2=2/R^*\). The limiting partner of an infinitely thick wire is \(R^*/2\), where \(v=a\) again.

Each ingredient can be switched off. With \(R_c=0\) the rate is \(a+b/R\), and the belief is true at every radius. With \(b=0\) it is \(a(1-R_c/R)\), and the opposite holds.

## The number

The regime is silicon grown from a chlorosilane in hydrogen near 1200 K. All inputs are rough or assumed: \(\gamma=1.2\) J/m², which is 7.49 eV/nm²; \(\Omega=0.0200\) nm³; \(\Delta\mu_0=0.010\) eV; \(\lambda=300\) nm; a hemispherical droplet; and a gross arrival rate \(\Omega J=80\) nm/s. With \(kT=0.1034\) eV, \(s=0.0967\). Then

\[
R_c=\frac{2\times7.49\times0.0200}{0.010}\approx30\ \text{nm},
\]
\[
a=2\times80\times0.0967=15.5\ \text{nm/s},\qquad
b=2\times300\times80\times0.0967\approx4642\ \text{nm}^2/\text{s}.
\]

Since \(aR_c=464\) nm²/s, \(b\) is ten times larger and there is a maximum:

\[
R^*=\frac{2\times4642\times29.98}{4642-464}\approx67\ \text{nm},\qquad
v^*=\frac{(4642+464)^2}{4\times4642\times29.98}\approx47\ \text{nm/s},
\]

or 2.8 µm/min. The table holds everything fixed except the radius and, in the last column, the diffusion length.

| \(R\) (nm) | \(v\), \(\lambda=300\) nm (nm/s) | \(v\), \(\lambda=20\) nm (nm/s) |
|---:|---:|---:|
| 40 | 33.0 | 5.8 |
| 50 | 43.4 | 8.7 |
| 67 | 46.8 | 11.1 |
| 100 | 43.3 | 13.0 |
| 200 | 32.9 | 14.5 |
| 500 | 23.3 | 15.1 |

In the middle column, a wire of 40 nm and one of 200 nm grow at nearly the same rate. Wires of 50 nm and 99.8 nm have equal rates, as the pair rule requires. In the last column \(b/(aR_c)=0.67\), and the rate rises with radius throughout.

The opening fit can now be read. For thick wires the last term of (6) is small, and the data follow \(a+(b-aR_c)/R\). In the limit of very thick wires the fitted slope is \(4642-464=4178\) nm²/s, already reduced by the Gibbs–Thomson effect, though nothing in the fit shows it. At 40 nm the fit gives \(15.5+4178/40=120\) nm/s. The omitted term is \(bR_c/R^2=4642\times29.98/40^2=87\) nm/s, which leaves 33 nm/s. At 500 nm the same term is 0.6 nm/s and would hardly be noticed. A fit over a finite range absorbs part of the curvature: made on radii from 200 to 1000 nm it matches the rates to about 1% and gives about 100 nm/s at 40 nm, still three times too high.

## Why observation can support the belief

Let the driving force be ten times larger, 0.10 eV, with temperature and diffusion length unchanged. Then \(R_c\) falls to 3.0 nm and \(s\) rises to 0.97, so the full expression (4) is needed. Its maximum lies at 5.4 nm; the linear law would put it at 6.1 nm. In a series of wires from 10 nm upward, each thinner wire would grow faster than the next thicker one. The series would be correctly measured, and the general conclusion drawn from it would be wrong.

That statement needs (4) to have no second maximum. Its two factors, as functions of \(u\), are \(g+2\lambda u\), which is linear, and \(1-e^{-s+sR_cu}\), whose second derivative \(-(sR_c)^2e^{-s+sR_cu}\) is negative. For a positive function \(f\) with \(f''\le0\), \((\ln f)''=f''/f-(f'/f)^2\le0\), and for the second factor the inequality is strict. The logarithm of the rate is thus a sum of concave functions, strictly concave in total, and has at most one stationary point. As the rate falls to zero at \(u=1/R_c\), a maximum exists exactly when the slope at \(u=0\) is positive:

\[
2\lambda(1-e^{-s})-g\,sR_c\,e^{-s}>0
\quad\Longleftrightarrow\quad
\frac{b}{aR_c}=\frac{2\lambda}{gR_c}>\frac{s}{e^s-1}.
\]

The right side is below 1 and tends to 1 as \(s\to0\). The condition \(b>aR_c\) is thus the weak-driving limit of a milder one. For the main example the threshold is 0.95.

## How far the number can be trusted

Chlorosilane growth near 1200 K suits the model because the gas both deposits and etches silicon, so a small net driving force is plausible. Growth in which atoms hardly ever return to the gas lies outside it. The diffusion length is an assumed value, and one below \(R_c\) would remove the maximum in the linear law. It also strains the assumption of sparse adatoms. Their density is \(J\tau=J\lambda^2/D\), with \(J\approx4000\) nm\(^{-2}\)s\(^{-1}\) here. Keeping it below a tenth of the roughly 8 sites per nm² needs \(D\) above about \(5\times10^{-6}\) cm²/s, which for an attempt frequency of \(10^{13}\) s\(^{-1}\) means a hop barrier below about 0.7 eV. With slower diffusion the wall would be crowded and the linear diffusion equation would not hold. Real sidewalls may thicken, which consumes adatoms and makes the wire taper; that effect is not sized here. The others move the maximum from 67 nm as follows, one change at a time.

- The full factor in (4) gives 66 nm, and lowers the rate at 67 nm from 46.8 to 45.6 nm/s.
- A wire only 300 nm long has \(\tanh 1\) in its wall supply, and its maximum is at 69 nm.
- A droplet that collects twice as much, for instance one with \(\beta=120^\circ\) and hence \(g=4\), gives 75 nm.
- A sidewall energy 20% lower or higher gives 52 or 82 nm.

Slow crystallisation can matter more. It can be represented by squaring the suppression factor, a phenomenological choice that the atom balance above does not yield. The derivative of \((a+bu)(1-R_cu)^2\) is

\[
(1-R_cu)\left[b(1-R_cu)-2R_c(a+bu)\right]=(1-R_cu)\left[b-2aR_c-3bR_cu\right],
\]

so with this choice the maximum moves to \(3bR_c/(b-2aR_c)=112\) nm and requires \(b>2aR_c\). Other kinetic laws give other shifts. If crystallisation alone limited the rate, in proportion to \(\Delta\mu\), the rate would vary as \(1-R_c/R\) and have no maximum.

Temperature and gas composition are delicate points. Deposition from the chlorosilane absorbs heat, here taken as roughly \(h=3.0\) eV per atom, a value suited to SiCl\(_4\). At fixed gas composition, \(\Delta\mu_0=T\sigma-h\), with \(\sigma\) the reaction entropy per atom. Treating \(h\) and \(\sigma\) as constant, the driving force changes by \(\sigma=(h+\Delta\mu_0)/T=3.01/1200\) eV/K, or 2.5 meV per kelvin. That is a quarter of the 10 meV available. One kelvin hotter, \(R_c\) is 24 nm and \(R^*\) is 52 nm; one kelvin colder, they are 40 nm and 92 nm. The ratio \(b/a\) is held fixed here, since \(J\) and \(s\) cancel from it and \(\lambda\) is taken as constant.

Composition acts just as strongly. SiCl\(_4\) releases four HCl molecules per silicon atom deposited, so \(\Delta\mu_0\) contains the term \(-4kT\ln p_{\mathrm{HCl}}\), where \(p_{\mathrm{HCl}}\) is the HCl pressure. One per cent more HCl lowers the driving force by \(4\times0.1034\times0.01\) eV, or 4.1 meV, which is more than one kelvin does. Both figures assume a gas of frozen composition and this one reaction. Near 1200 K the gas can also hold SiHCl\(_3\) and SiCl\(_2\); if it equilibrates among these species, they buffer the driving force, and rough thermochemical data give about 1 meV per kelvin and about 2.5 meV per one per cent of added HCl.

Local exhaustion of the gas is negligible by comparison. If all the silicon were taken up by a sphere of radius \(R\), the precursor density would drop there by \(vR/(4\Omega D_g)\), where \(D_g\) is the gas diffusivity. This follows from equating the diffusive supply \(4\pi D_gR\,\Delta c\) to \(\pi R^2v/\Omega\). For 7.6 Torr of precursor in hydrogen at atmospheric pressure, with a rough diffusivity of 3 cm²/s, the relative drop is \(2\times10^{-6}\). This formula treats the gas as a continuum on the scale of the wire. A heavy SiCl\(_4\) molecule, however, is little deflected by each collision with light hydrogen and keeps its direction over roughly \(3D_g/\bar v\approx2\) µm, where \(\bar v\approx390\) m/s is its mean thermal speed. That is much more than the wire's diameter. Arriving molecules therefore come from regions where the drop is smaller, and the formula overstates the loss of arrivals. This concerns a single wire; depletion by a dense array or by the whole reactor is a separate matter.

The 150 s found for the 40 nm wire is therefore an illustration and not a setting to be used. With the gas composition frozen, one kelvin colder brings \(R_c\) to about 40 nm and the wire practically stops growing; one kelvin hotter, it grows about twice as fast. The position of \(R^*\) is likewise uncertain by tens of nanometres, and the shape of the maximum tells which error is cheaper. The loss is \(bR_c(u-u^*)^2\). At \(R^*/2\) the distance from \(u^*\) is \(u^*\); at \(2R^*\) it is \(u^*/2\), and the loss is four times smaller. Here the thin wire grows at 15.5 nm/s and the thick one at \(46.8-31.4/4\approx39\) nm/s. If speed is the aim, the radius is free, and the linear law with \(b>aR_c\) applies, a droplet too large by a factor of two costs less than one too small by the same factor. If the radius is prescribed and is not several times larger than the estimated \(R^*\), a rate continued from thick wires should not be used; in the example the thick-wire line \(15.5+4178/R\) is still 20% too high at \(2R^*\). The growth time needs a measurement at that radius, at the growth temperature and with the same gas composition. For a driving force as small as in the example and a radius near \(R_c\), the temperature must be reproduced to well within a kelvin and the HCl pressure to well within one per cent. The remaining computed values are in the numerical output below.

## Numbers as computed

```
temperature: 1200 K; kT: 0.1034 eV
lattice parameter: 0.543 nm; atomic volume: 0.02001 nm^3
sidewall energy: 1.20 J/m^2 = 7.490 eV/nm^2
driving force dmu0: 0.010 eV; s = dmu0/kT: 0.0967
diffusion length: 300 nm; gross arrival rate: 80 nm/s
contact angle: 90 deg; area ratio g: 2.00
critical radius Rc: 29.98 nm
a: 15.473 nm/s; b: 4641.8 nm^2/s; a*Rc: 463.8 nm^2/s
b/(a Rc): 10.007
peak radius R*: 66.61 nm (diameter 133.2 nm)
peak rate: 46.83 nm/s = 2.810 um/min
peak rate over a: 3.027
R*/2, where v = a: 33.31 nm; inflection: 99.92 nm
equal rates at R = 50.0 nm and 99.8 nm: 43.37 nm/s
R (nm) | model (nm/s) | full factor (nm/s) | model, lam = 20 nm (nm/s)
   32.0 |  10.14 |  10.11 |   1.59
   40.0 |  32.95 |  32.55 |   5.81
   50.0 |  43.37 |  42.54 |   8.67
   66.6 |  46.83 |  45.61 |  11.06
  100.0 |  43.34 |  41.90 |  13.00
  200.0 |  32.88 |  31.57 |  14.47
  500.0 |  23.27 |  22.25 |  15.13
 2000.0 |  17.53 |  16.72 |  15.39
b/(a Rc) for lam = 20 nm: 0.667
full-factor threshold of b/(a Rc): 0.9524
Peak radius when a neglected effect is included:
  full exponential factor: 65.56 nm
  quadratic interface kinetics: 112.4 nm
  wire only 300 nm long: 69.0 nm
  droplet collecting twice as much: 74.9 nm
  sidewall energy -20%: 52.1 nm; +20%: 81.8 nm
reaction enthalpy (rough): 3.0 eV; dmu0 change: 2.51 meV/K
  1 K hotter: Rc 24.0 nm, R* 52.1 nm
  1 K colder: Rc 40.0 nm, R* 92.3 nm
precursor pressure: 7.6 Torr; gas diffusivity: 3.0 cm^2/s
relative precursor depletion at the tip: 2.1e-06
driving force 0.10 eV: s 0.967, Rc 3.00 nm
  peak with full factor: 5.44 nm; linear model: 6.06 nm
```
